# The kT/q shift in the depletion-layer surface field: test program

```python
"""
Result under test (Gaussian units, p-type semiconductor in equilibrium):
    E_s^2 = (8 pi q N_A / eps) (psi_s - kT/q)
in depletion and weak inversion. The full first integral also contains
exp(-q psi_s/kT) and a minority-electron term.
E_s: surface field; psi_s: surface potential relative to the neutral bulk;
q: positive elementary charge; N_A: acceptor density; eps: permittivity.
Scaled variables: u = q psi/kT and s = x/L_D, where
L_D^2 = eps kT/(4 pi q^2 N_A). delta = n0/p0 is the bulk carrier ratio.
The scaled shift is u_s - (du/ds)^2/2 at the surface; the claim is shift = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

# Gaussian constants and conversions
q = sc.e * sc.c * 10.0                 # statC
k_B = sc.k * 1e7                       # erg/K
hbar = sc.hbar * 1e7                   # erg s
m_e = sc.m_e * 1e3                     # g
volt_per_statvolt = sc.c * 1e-6
statcoulomb_per_coulomb = sc.c * 10.0
cm_per_farad = sc.c**2 * 1e-5
erg_per_eV = sc.e * 1e7

# Rough typical inputs: silicon channel regime and SiO2 gate oxide
N_A, n_i, T = 1e17, 1e10, 300.0
eps, eps_ox, t_ox_nm = 11.7, 3.9, 5.0
psi_s = 0.60
gap_eV, hole_mass, acceptor_eV = 1.12, 0.8, 0.045
barrier_eV, oxide_mass = 3.1, 0.4
critical_si, critical_ox = 0.5, 10.0   # MV/cm, rough

kT = k_B * T
V_T = sc.k * T / sc.e
L_D = np.sqrt(eps * kT / (4 * np.pi * q**2 * N_A))
L_D_nm = L_D * 1e7
delta = (n_i / N_A)**2
u_F = np.log(N_A / n_i)
u_s = psi_s / V_T
field_unit = V_T / L_D * 1e-6          # MV/cm per unit of |du/ds|


def solve_poisson(surface_u, ratio, hole_temperature=1.0):
    """Solve the second-order equation; no first integral is used."""
    width = np.sqrt(2 * max(surface_u - 1, 0))
    s = np.linspace(0, width + 25, 600)
    guess = np.where(s < width, 1 + (width - s)**2 / 2,
                     np.exp(-np.maximum(s - width, 0)))
    slope = np.where(s < width, -(width - s), -guess)

    def equation(_, y):
        curvature = (1 - np.exp(-y[0] / hole_temperature)
                     + ratio * np.expm1(y[0]))
        return np.vstack((y[1], curvature))

    result = solve_bvp(equation,
                       lambda a, b: np.array([a[0] - surface_u, b[0]]),
                       s, np.vstack((guess, slope)),
                       tol=1e-8, max_nodes=30000)
    assert result.success, result.message
    return result.sol


def surface_slope(surface_u, ratio, hole_temperature=1.0):
    return -solve_poisson(surface_u, ratio, hole_temperature)(0)[1]


def measured_shift(surface_u, ratio, hole_temperature=1.0):
    return surface_u - surface_slope(surface_u, ratio, hole_temperature)**2 / 2


# Full first integral across weak bending, depletion and inversion onset
table = []
for potential in (0.05, 0.10, 0.20, 0.40, 0.60, 2 * u_F * V_T):
    u = potential / V_T
    slope = surface_slope(u, delta)
    full = np.sqrt(2 * (u + np.expm1(-u) + delta * (np.expm1(u) - u)))
    assert abs(slope / full - 1) < 1e-5
    table.append((potential, slope * field_unit,
                  np.sqrt(2 * (u - 1)) * field_unit,
                  np.sqrt(2 * u) * field_unit))

# The simple formula, its limits, and the origin of the shift
profile = solve_poisson(u_s, delta)
slope_s = -profile(0)[1]
shift = u_s - slope_s**2 / 2
assert abs(shift - 1) < 5e-4
shift_low = measured_shift(3.0, delta)
shift_high = measured_shift(2 * u_F - 3, delta)
assert abs(shift_low - 0.95) < 0.002
assert abs(shift_high - 0.95) < 0.002
shift_threshold = measured_shift(2 * u_F, delta)
shift_no_electrons = measured_shift(2 * u_F, 0.0)
assert abs(shift_threshold) < 5e-4
assert abs(shift_no_electrons - 1) < 5e-4
shift_hot_holes = measured_shift(u_s, delta, 2.0)
assert abs(shift_hot_holes - 2) < 1e-3

# Parabola with vertex kT/q, and depletion capacitance
width = np.sqrt(2 * (u_s - 1))
u_half = profile(width / 2)[0]
u_half_formula = 1 + width**2 / 8
assert abs(u_half - u_half_formula) < 5e-3
u_edge = profile(width)[0]
step = 0.1
capacitance_scaled = (surface_slope(u_s + step, delta)
                      - surface_slope(u_s - step, delta)) / (2 * step)
assert abs(capacitance_scaled * width - 1) < 1e-3

# Dimensional results from the Gaussian formula, checked in SI
psi_stat, V_T_stat = psi_s / volt_per_statvolt, kT / q
E_stat = np.sqrt(8 * np.pi * q * N_A / eps * (psi_stat - V_T_stat))
E_s = E_stat * volt_per_statvolt * 1e-6
E_plain = np.sqrt(8 * np.pi * q * N_A / eps * psi_stat)
E_plain *= volt_per_statvolt * 1e-6
E_SI = np.sqrt(2 * sc.e * N_A * 1e6 * (psi_s - V_T)
               / (eps * sc.epsilon_0)) * 1e-8
assert abs(E_s / E_SI - 1) < 1e-7
assert abs(E_s / (slope_s * field_unit) - 1) < 1e-4
W = np.sqrt(eps * (psi_stat - V_T_stat) / (2 * np.pi * q * N_A))
charge = eps * E_stat / (4 * np.pi) / statcoulomb_per_coulomb * 1e6
assert abs(charge / (sc.e * N_A * W * 1e6) - 1) < 1e-7
capacitance = eps / (4 * np.pi * W) / cm_per_farad * 1e9
E_ox = eps * E_s / eps_ox
V_ox = E_ox * t_ox_nm * 0.1
V_ox_plain = eps * E_plain / eps_ox * t_ox_nm * 0.1

# Hole degeneracy: potential integral of density versus pressure
N_v = 2 * (hole_mass * m_e * kT / (2 * np.pi * hbar**2))**1.5


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda t: t**2 / (1 + np.exp(t**2 - eta)), 0, 12)[0]


def fermi_three_half(eta):
    return 8 / (3 * np.sqrt(np.pi)) * quad(
        lambda t: t**4 / (1 + np.exp(t**2 - eta)), 0, 12)[0]


degenerate_shifts = []
for density in (N_A, 1e19):
    eta = brentq(lambda z: fermi_half(z) - density / N_v, -15, 5)
    area = quad(lambda u: fermi_half(eta - u), 0, 35,
                epsabs=1e-10, epsrel=1e-7)[0] / fermi_half(eta)
    pressure = fermi_three_half(eta) / fermi_half(eta)
    assert abs(area / pressure - 1) < 1e-5
    degenerate_shifts.append(pressure)

# Incomplete ionization, with fourfold acceptor degeneracy
c = 4 * N_A / N_v * np.exp(acceptor_eV / V_T)
ionized = (-1 + np.sqrt(1 + 4 * c)) / (2 * c)
a = c * ionized
net_area = quad(lambda u: 1 / (1 + a * np.exp(-u))
                - ionized * np.exp(-u), 0, u_s, epsabs=1e-11)[0]
shift_ionization = ionized - np.log(ionized)
assert abs(u_s - net_area - shift_ionization) < 1e-6

# Warm operation, with a temperature-independent rough gap
T_warm = 400.0
V_warm = sc.k * T_warm / sc.e
n_i_warm = n_i * (T_warm / T)**1.5 * np.exp(
    gap_eV / 2 * (1 / V_T - 1 / V_warm))
shift_warm = measured_shift(psi_s / V_warm, (n_i_warm / N_A)**2)

# Electron confinement in the surface field, for two rough masses
levels = []
force = E_s * 0.1                      # eV/nm
for mass in (0.92, 0.19):
    kinetic = hbar**2 / (2 * mass * m_e) / erg_per_eV * 1e14
    points, length = 3000, 60.0
    h = length / (points + 1)
    z = h * np.arange(1, points + 1)
    level = eigh_tridiagonal(2 * kinetic / h**2 + force * z,
                             np.full(points - 1, -kinetic / h**2),
                             eigvals_only=True, select='i',
                             select_range=(0, 0))[0]
    airy_level = -ai_zeros(1)[0][0] * (kinetic * force**2)**(1 / 3)
    assert abs(level / airy_level - 1) < 1e-3
    levels.append(level * 1e3)

# Other neglected effects
quantum_tail = hbar**2 / (12 * hole_mass * m_e * kT * L_D**2)
count_large = N_A * W * 1e-8           # gate area 1 um^2
count_small = N_A * W * (50e-7)**2     # gate area 50 nm x 50 nm
tunnel_exponent = (2 * np.sqrt(2 * oxide_mass * m_e * barrier_eV * erg_per_eV)
                   * t_ox_nm * 1e-7 / hbar)
assert psi_s < gap_eV

print(f"Inputs: N_A={N_A:.1e}, n_i={n_i:.1e} cm^-3; T={T:.0f} K")
print(f"Permittivities: channel {eps}, oxide {eps_ox}; oxide {t_ox_nm} nm")
print(f"Surface potential {psi_s:.3f} V; kT/q {V_T*1e3:.3f} mV")
print(f"q psi_s/kT {u_s:.3f}; Debye length {L_D_nm:.2f} nm")
print(f"phi_F {u_F*V_T:.4f} V; 2 phi_F {2*u_F*V_T:.4f} V")
print(f"Validity window {3*V_T:.3f} to {(2*u_F-3)*V_T:.3f} V")
print("Fields in MV/cm: psi_s(V), solver, with shift, without shift")
for row in table:
    print("  " + "  ".join(f"{value:.5f}" for value in row))
print("Shifts below are in units of kT/q")
print(f"Solver shift at example {shift:.5f}")
print(f"Shift at lower, upper window ends {shift_low:.4f}, {shift_high:.4f}")
print(f"Shift at 2 phi_F, full equation {abs(shift_threshold):.4f}")
print(f"Shift at 2 phi_F, electrons removed {shift_no_electrons:.4f}")
print(f"Shift with doubled hole temperature {shift_hot_holes:.4f}")
print(f"Surface field with shift {E_s:.5f} MV/cm")
print(f"Surface field without shift {E_plain:.5f} MV/cm")
print(f"Field excess without shift {(E_plain/E_s-1)*100:.2f} %")
print(f"Squared-field excess {((E_plain/E_s)**2-1)*100:.2f} %")
print(f"Effective depletion width W {W*1e7:.2f} nm")
print(f"Potential at W/2: solver {u_half*V_T:.5f} V")
print(f"Potential at W/2: parabola {u_half_formula*V_T:.5f} V")
print(f"Potential at W {u_edge*V_T*1e3:.2f} mV")
print(f"Hole density at W / bulk density {np.exp(-u_edge):.3f}")
print(f"Depletion charge magnitude {charge:.4f} uC/cm2")
print(f"Depletion capacitance {capacitance:.2f} nF/cm2")
print(f"Oxide field {E_ox:.4f} MV/cm; oxide voltage {V_ox:.4f} V")
print(f"Oxide-voltage excess without shift {(V_ox_plain-V_ox)*1e3:.2f} mV")
print(f"Rough hole mass {hole_mass} m; N_v {N_v:.3e} cm^-3")
print(f"Degenerate shift at 1e17 cm^-3 {degenerate_shifts[0]:.5f}")
print(f"Degenerate shift at 1e19 cm^-3 {degenerate_shifts[1]:.5f}")
print(f"Rough acceptor energy {acceptor_eV*1e3:.0f} meV")
print(f"Bulk ionized fraction {ionized:.4f}")
print(f"Incomplete-ionization shift {shift_ionization:.5f}")
print(f"At {T_warm:.0f} K: kT/q {V_warm*1e3:.2f} mV, n_i {n_i_warm:.2e} cm^-3")
print(f"Solver shift at {T_warm:.0f} K {shift_warm:.4f}")
print(f"Electron level, mass 0.92 m: {levels[0]:.1f} meV")
print(f"Electron level, mass 0.19 m: {levels[1]:.1f} meV")
print(f"Relative quantum correction to hole tail {quantum_tail:.2e}")
print(f"Dopants under 1 um^2: {count_large:.0f}")
print(f"Their relative random spread {100/np.sqrt(count_large):.2f} %")
print(f"Dopants under 50 nm square: {count_small:.1f}")
print(f"Their relative random spread {100/np.sqrt(count_small):.1f} %")
print(f"Rough oxide barrier {barrier_eV} eV, mass {oxide_mass} m")
print(f"Oxide tunnelling exponent {tunnel_exponent:.1f}")
print(f"Rough breakdown: Si {critical_si}, SiO2 {critical_ox} MV/cm")
print(f"Field/breakdown: Si {E_s/critical_si:.3f}, SiO2 {E_ox/critical_ox:.3f}")
print(f"Band bending/rough gap {psi_s/gap_eV:.3f} (gap {gap_eV} eV)")
print("done: every assertion held")
```

Running it gives:

```
Inputs: N_A=1.0e+17, n_i=1.0e+10 cm^-3; T=300 K
Permittivities: channel 11.7, oxide 3.9; oxide 5.0 nm
Surface potential 0.600 V; kT/q 25.852 mV
q psi_s/kT 23.209; Debye length 12.93 nm
phi_F 0.4167 V; 2 phi_F 0.8334 V
Validity window 0.078 to 0.756 V
Fields in MV/cm: psi_s(V), solver, with shift, without shift
  0.05000  0.02937  0.02733  0.03933
  0.10000  0.04806  0.04789  0.05562
  0.20000  0.07340  0.07339  0.07865
  0.40000  0.10758  0.10758  0.11123
  0.60000  0.13326  0.13326  0.13623
  0.83337  0.16055  0.15804  0.16055
Shifts below are in units of kT/q
Solver shift at example 0.99988
Shift at lower, upper window ends 0.9502, 0.9502
Shift at 2 phi_F, full equation 0.0000
Shift at 2 phi_F, electrons removed 1.0000
Shift with doubled hole temperature 1.9999
Surface field with shift 0.13326 MV/cm
Surface field without shift 0.13623 MV/cm
Field excess without shift 2.23 %
Squared-field excess 4.50 %
Effective depletion width W 86.17 nm
Potential at W/2: solver 0.16939 V
Potential at W/2: parabola 0.16939 V
Potential at W 15.50 mV
Hole density at W / bulk density 0.549
Depletion charge magnitude 0.1381 uC/cm2
Depletion capacitance 120.23 nF/cm2
Oxide field 0.3998 MV/cm; oxide voltage 0.1999 V
Oxide-voltage excess without shift 4.45 mV
Rough hole mass 0.8 m; N_v 1.796e+19 cm^-3
Degenerate shift at 1e17 cm^-3 1.00098
Degenerate shift at 1e19 cm^-3 1.09745
Rough acceptor energy 45 meV
Bulk ionized fraction 0.8977
Incomplete-ionization shift 1.00562
At 400 K: kT/q 34.47 mV, n_i 3.46e+12 cm^-3
Solver shift at 400 K 0.9565
Electron level, mass 0.92 m: 45.5 meV
Electron level, mass 0.19 m: 76.9 meV
Relative quantum correction to hole tail 1.84e-03
Dopants under 1 um^2: 8617
Their relative random spread 1.08 %
Dopants under 50 nm square: 21.5
Their relative random spread 21.5 %
Rough oxide barrier 3.1 eV, mass 0.4 m
Oxide tunnelling exponent 57.0
Rough breakdown: Si 0.5, SiO2 10.0 MV/cm
Field/breakdown: Si 0.267, SiO2 0.040
Band bending/rough gap 0.536 (gap 1.12 eV)
done: every assertion held
```
